Layer-resolved inverse capacitances of an insulating superlattice at fixed displacement field

**1. Two linear slabs**

Put two insulating slabs in series between plates of area S carrying free charge ±Q. Their thicknesses are t₁ and t₂ and their relative permittivities ε₁ and ε₂. With no free charge between the plates, the displacement field is the same in both slabs, D = Q/S. The field in slab i is D/(ε₀εᵢ), so its potential drop and the slope of that drop are

Vᵢ = Q tᵢ/(S ε₀ εᵢ),  1/Cᵢ = dVᵢ/dQ = tᵢ/(S ε₀ εᵢ).

The work of charging is the integral of V dQ:

U = ½ Q² (1/C₁ + 1/C₂),  d²U/dQ² = 1/C₁ + 1/C₂.

The total can thus be found from energies without knowing how the voltage is divided. One term may be negative. If ε₁ < 0, the drop across slab 1 opposes that across slab 2, and the sum stays positive as long as t₁/|ε₁| < t₂/ε₂.

A short-period superlattice has no given εᵢ. Its layers are a few atomic planes thick, respond nonlinearly, change thickness and influence each other. The scheme below keeps the definition dVᵢ/dQ and obtains Vᵢ from relaxed structures at fixed D.

**2. The fixed-D functional**

Let S be the in-plane cell area, held fixed, and c the relaxed period along the normal z. Collect the internal coordinates and thicknesses in x. SI electrostatics is used, with D > 0 along +z and V = ∫E dz taken along +z. Divide the period into neutral sublayers j with thickness hⱼ, dipole pⱼ and polarization Pⱼ = pⱼ/(S hⱼ). The internal energy is

U(D,x) = F(x) + Σⱼ S hⱼ (D − Pⱼ)²/(2ε₀).

The second term is the energy of the field Eⱼ = (D − Pⱼ)/ε₀; F holds everything else. A first-principles code uses the same structure with one term for the whole cell. Minimizing over x, thickness included, describes an open-circuit capacitor with no external stress beyond the attraction of its own charges.

At the minimum ∂U/∂x = 0, so the implicit change of x drops out of the first derivative:

dU/dD = ∂U/∂D = Σⱼ S hⱼ (D − Pⱼ)/ε₀ = S V.

Since dQ = S dD,

dU/dQ = V,  d²U/dQ² = dV/dQ = 1/C.

This needs an insulating state that changes smoothly with D on one polarization branch.

**3. The drop across one layer**

Let ρ(z) be the charge density averaged over the plane. Choose cuts in gaps between charge-neutral groups. By Gauss's law, ε₀ dE/dz = ρ, the field has the same value E_cut at every such cut. For layer i between cuts z_a and z_b, with hᵢ = z_b − z_a, integrate by parts:

Vᵢ = ∫E dz = [(z − z_a)E] − ∫(z − z_a)(dE/dz) dz
 = hᵢ E_cut − (1/ε₀)∫(z − z_a)ρ dz.

The last integral is pᵢ/S, and neutrality makes it independent of the origin z_a. To find E_cut, sum over the period and divide by c:

Ē = E_cut − P/ε₀,  hence  ε₀E_cut = ε₀Ē + P = D.

The field at a neutral cut is therefore D/ε₀, and

Vᵢ = (D hᵢ − pᵢ/S)/ε₀.  (1)

The layer inverse capacitance, per cell and multiplied by area, is

1/Cᵢ = dVᵢ/dQ,  S/Cᵢ = dVᵢ/dD = [hᵢ + D dhᵢ/dD − (1/S) dpᵢ/dD]/ε₀.  (2)

The numbers below are values of S/Cᵢ in cm²/µF, written simply as 1/C.

Because Σhᵢ = c and Σpᵢ is the cell dipole, the drops add up to V by construction. Adding them is bookkeeping and verifies nothing about the calculation. The verification is that their slopes add up to d²U/dQ² computed from energies.

In a first-principles calculation pᵢ comes from ionic charges and the centres of Wannier functions localized along z, assigned to neutral layers. If electron tails cross a cut, equation (1) still defines a partition with the correct sum, but Vᵢ is no longer strictly the field integral between the two planes.

**4. Linear response and the origin of the sign**

Differentiate the equilibrium condition ∂U/∂x = 0 with respect to D, with H = ∂²U/∂x²:

H dx/dD + ∂²U/∂x∂D = 0,  dx/dD = −H⁻¹ ∂²U/∂x∂D.

Each layer then has

dVᵢ/dD = ∂Vᵢ/∂D + (∂Vᵢ/∂x)·(dx/dD).  (3)

This checks every layer separately, whereas the energy checks the sum. For the total, write b = ∂²U/∂x∂D:

d²U/dD² = ∂²U/∂D² − bᵀH⁻¹b = S c/ε₀ − bᵀH⁻¹b.

At a stable fixed-D minimum H is positive, so relaxation lowers the total inverse capacitance below that of a vacuum gap of thickness c. Nothing stops it from going below zero. Restricting x to electronic coordinates separates the electronic response from that of the lattice.

**5. Pseudocode**

    input: D0, step d, cuts between neutral groups
    for m in (-2, -1, 0, 1, 2):
        D = D0 + m*d
        relax x at fixed D, starting from a neighbour
        check: gap open, same branch, forces small
        U[m] = internal energy with field energy
        for each layer i:
            V[i,m] = (D*h[i] - p[i]/S)/eps0
    for each layer i:
        K[i] = (V[i,-2] - 8V[i,-1] + 8V[i,1] - V[i,2])/(12d)
    KU = (-U[-2] + 16U[-1] - 30U[0] + 16U[1] - U[2])/(12 S d²)
    accept if sum(K) agrees with KU within the noise

K and KU are area-normalised. KU has one factor 1/S because d²U/dD² = S dV/dD.

The cost is five relaxations per value of D, however many layers are resolved. On a uniform grid in D, neighbouring stencils share points, so a scan needs about one relaxation per added point. Equation (3) needs one relaxation plus the force constants and charge responses.

**6. Choosing the step**

Suppose each drop carries independent random noise of standard deviation s, and use the three-point difference [V(D+δ) − V(D−δ)]/(2δ). The noise variance is 2s²/(2δ)² = s²/(2δ²). The Taylor series gives a systematic error δ²V‴/6 at leading order. The mean square error is

M = s²/(2δ²) + δ⁴V‴²/36.

Setting dM/dδ = −s²/δ³ + δ³V‴²/9 = 0 gives δ⁶ = 9s²/V‴², or

δ = (3s/|V‴|)^(1/3).  (4)

At this step the systematic part of M is half the noise part, so the rms error is √(3/4) s/δ.

In the example of section 7, s = 0.1 mV gives δ = 0.81 µC/cm² for the ferroelectric layer. The predicted error is 0.866 × 10⁻⁴ V/(0.81 µC/cm²) = 0.107×10⁻³ cm²/µF. A test with 20,000 random samples gave 0.107×10⁻³ at this step, 0.175×10⁻³ at half of it and 0.251×10⁻³ at twice it. The best error is about 0.4% of the layer's inverse capacitance.

The energy is more demanding. With independent energy noise s_U, the three-point second difference has rms noise √(1 + 4 + 1) s_U/δ² = √6 s_U/δ², which grows faster as δ shrinks.

**7. Worked example**

The period has eight ferroelectric sublayers (2 nm) and four dielectric ones (1 nm), with rough parameters in the regime of Hf₀.₅Zr₀.₅O₂ and Al₂O₃. A core-shell model replaces the first-principles engine. Each sublayer has an ionic displacement u, an electronic shell displacement w and a thickness h = h₀ + η, with p = qu + yw and

F = Σⱼ [½au² + ¼bu⁴ + ½kw² + ½Kη² + gηu² + ½J(uⱼ₊₁ − uⱼ)²].

Here q = 4 e, y = 8 e, S = 0.25 nm², h₀ = 0.25 nm and J = 60 eV/nm². The elastic constant K follows from a modulus of 300 GPa, and g from a spontaneous strain of 0.3%.

The ferroelectric inputs are a remanent polarization P_r = 20 µC/cm² and a Landau coercive field E_c = 1.2 MV/cm. At zero field η = −gu²/K, which changes the quartic coefficient to b′ = b − 2g²/K. If the small extra stress of the field on the thickness is neglected, a uniform layer obeys qE = au + b′u³. Its zero-field solution is u₀² = −a/b′, and the extremum of E lies at u² = u₀²/3, so

qE_c = 2|a|u₀/(3√3),  a = −(3√3/2) qE_c/u₀.

The ionic susceptibility at D = 0 is χ = q²/(aS h₀ε₀). With P_r = qu₀/(S h₀) this becomes

χ = −P_r/(2.598 ε₀E_c) = −0.20/(2.598 × 8.854×10⁻¹² × 1.2×10⁸) = −72.5.

Adding the electronic permittivity 4.5 gives ε = −68.0. The dielectric has 3.0 + 6.0 = 9.0.

At D = 2 µC/cm² the relaxed drops are −60.0 mV across the ferroelectric and +247.4 mV across the dielectric. Their sum, 187.4 mV, equals dU/dQ from energies. The slopes give

−0.02921 + 0.12369 = 0.09448 cm²/µF.

The second difference of the energy gives 0.09448 cm²/µF. So does a separate set of relaxations at fixed voltage, from the inverse of dD/dV. The sums were tested to agree within a relative 10⁻⁵. Five-point differences and equation (3) agree for each sublayer to about the same accuracy. Equation (1) was tested against the Fourier-space potential of Gaussian charge sheets 0.006 nm wide placed at the relaxed positions; both layer drops were tested to agree within a relative error of about 10⁻⁵.

The total capacitance is 1/0.09448 = 10.6 µF/cm², against 8.1 µF/cm² for the dielectric layer as cut from the same stack. With ions and thicknesses frozen, the layers give +0.502 and +0.376 cm²/µF, and every sublayer is positive. In this model the negative sign therefore comes from lattice relaxation.

**8. Interfaces and the placement of cuts**

From the interface to the middle of the ferroelectric, the sublayer values are −2.66, −3.93, −4.00 and −4.01, in 10⁻³ cm²/µF; the other half mirrors them. A uniform ferroelectric gives −4.006 in the same units. Setting J = 0 makes every sublayer take its bulk value, so the profile is caused by the coupling. At the interface the less displaced dielectric pulls u down in the ferroelectric, and part of the negative drop is lost.

The coupling forces sum to zero over the period, but the total does not stay fixed. Unequal displacements in the two layers store coupling energy, which raises U(D) and its curvature. Switching on J raises the ferroelectric term by 0.0028, lowers the dielectric term by 0.0018 and raises the total from 0.0934 to 0.0945 cm²/µF, about 1%. A layer value thus belongs to the layer in its surroundings.

It also depends on the cut. Move the interface cut by δz into the dielectric, staying in the charge-free gap. The field there is D/ε₀, so the ferroelectric gains a drop δz D/ε₀ and the dielectric loses it:

Δ(1/C_f) = +δz/ε₀,  Δ(1/C_d) = −δz/ε₀.

For δz = 0.01 nm this is 10⁻¹¹/(8.854×10⁻¹²) = 1.13 m²/F = 0.0113 cm²/µF. The ferroelectric value goes from −0.0292 to −0.0179 while the total is unchanged. A shift of 0.026 nm, a tenth of a sublayer, would cancel it altogether. For a layer this thin, the sign should not be reported without the cut convention.

A quantity free of this choice is the change of the total when one interior sublayer is added at the same D. Here it is −4.006×10⁻³ cm²/µF, equal to the bulk value at the printed precision. Its sign is a sound statement about the material, provided the added sublayer is far enough from the interfaces. In this model the profile has nearly converged by the third sublayer.

**9. Stability and the limit of large D**

At fixed voltage the function to minimize is U − QV over x and Q. Eliminating x at fixed Q leaves the curvature d²U/dQ² = 1/C. The state is stable if H is positive and the total 1/C is positive. A negative layer is allowed; a negative total is not.

At D = 0 the total is 0.09333 cm²/µF, and each further ferroelectric sublayer changes it by −0.004155. It vanishes at

8 + 0.09333/0.004155 ≈ 30.5 sublayers, or 7.6 nm,

with the dielectric kept at 1 nm. The slab formula of section 1 gives 1 nm × 68.0/9.0 = 7.6 nm. Direct calculations give +1.9×10⁻³ cm²/µF for 30 sublayers and −2.2×10⁻³ for 31. Both are stable at fixed D; at fixed voltage the lowest Hessian eigenvalue is positive for the first and negative for the second. Fixed-D runs thus reach states that a voltage source cannot hold.

In the original stack the ferroelectric term weakens with D: −0.0304, −0.0258, −0.0202 and −0.0127 cm²/µF at 0, 4, 6 and 8 µC/cm². It changes sign at 10.7 µC/cm². In a uniform layer the turning point is at ionic polarization P_r/√3 = 11.5 µC/cm², where E = −E_c. The electronic part there is −4.5 ε₀E_c = −0.5 µC/cm², so D ≈ 11.1 µC/cm². The value found for the stack is 0.4 µC/cm² lower; the uniform-layer estimate leaves out the interfaces.

**10. Failure modes**

Branch jumps. If a Wannier centre is wrapped by one period between two values of D, pᵢ jumps by ec per electron and Vᵢ by ec/(Sε₀). Follow the centres continuously. A centre reassigned to another layer also destroys the neutrality on which equation (1) rests.

Incomplete relaxation. A residual force f leaves an error H⁻¹f in x. The drops are wrong to first order in f, the energy only to second order. If the residual forces vary from one D to the next, ΣK and KU disagree, which is a useful warning, though a disagreement can also mean energy noise or too large a step. A residual that is the same at every D shifts the drops but largely cancels from the slopes. What remains is first order in f for ΣK and second order for KU, so it still appears as their difference. In the example, 0.01 eV/nm on the ferroelectric ions shifts the total drop by 5 mV and ΣK by a relative 10⁻⁴.

Several minima. If two structures exist at the same D, a stencil that straddles a switch returns a meaningless slope. Start each relaxation from its neighbour and scan in both directions.

Loss of insulation. If the gap closes, localized centres and a static fixed-D state are no longer available.

Hidden distortions. A small in-plane cell cannot form domains, so a positive total does not exclude them.

**11. The model beside real hafnia stacks**

A remanent polarization near 20 µC/cm², a field scale near 1 MV/cm and an alumina permittivity near 9 are typical rough values for such films. Measured coercive fields, however, reflect domain switching and need not equal the Landau field used here. The background permittivity of 4.5 along z is electronic only and omits the other polar modes. With 25 instead, the ferroelectric term at 2 µC/cm² becomes −0.037 cm²/µF, the total 0.086 cm²/µF and the limiting thickness of section 9 about 5.4 nm. A 3 nm stack is thin for a capacitor, and real films are usually polycrystalline, with defects and mixed phases. The assumption most at risk is the uniform polarization. If domains removed the negative term and left the dielectric term unchanged, the capacitance would fall from 10.6 to 8.1 µF/cm²; a positive ferroelectric term would lower it further.

The domain risk can be estimated. Let P vary as cos(kx)cos(κz), with κ = π/t, vanishing at the faces of a ferroelectric of thickness t. Poisson's equation gives an opposing field P κ²/[ε₀(4.5κ² + ε_in k²)], where ε_in is the in-plane permittivity. Adding gradient stiffness G, the cost to compare with the soft-mode gain |α| is

Gk² + κ²/[ε₀(4.5κ² + ε_in k²)].

In the model G = J S h₀³/q² and |α| = |a|S h₀/q². With ε_in = 25 and the same G in the plane as along z, the smallest cost is 1.27|α| at t = 2 nm. Two simplifications act in opposite directions. The gradient cost along z, Gκ² = 0.14|α| at this thickness, is left out. The field used makes the normal displacement vanish at the faces, so the dielectric outside takes no part; its polarization would lower the cost. Within this estimate the uniform state survives, but with little margin, and domains are expected above roughly 2.5 nm. The 7.6 nm limit of section 9 would then be pre-empted. The in-plane coupling is an assumption: at a tenth of the in-plane G the cost at 2 nm falls to 0.41|α|, and domains win.

A metal electrode touching the ferroelectric has a similar effect. If it screens that face well, the profile becomes a quarter wave with κ = π/(2t), and the cost at 2 nm is only 0.64|α|. The estimate therefore supports the uniform state inside the superlattice, not in a single period on such an electrode.

Four other omissions can be sized at D = 2 µC/cm²:

Electrodes. For a single period between metal plates, each metal face adds λ/ε₀ to the inverse capacitance, where λ is its screening length. The Thomas–Fermi value for Fermi energies of 5–10 eV is 0.05–0.06 nm. Two faces then add 0.11–0.14 cm²/µF, more than the period itself, and the capacitance falls from 10.6 to 4.3–4.8 µF/cm². Effective lengths at real interfaces can differ, but even 0.01 nm per face would lower it to 8.5 µF/cm².

Breakdown. The dielectric field is 2.5 MV/cm, against a rough breakdown field of 10 MV/cm. It reaches 9.9 MV/cm at D = 8 µC/cm², so the sign change at 10.7 µC/cm², where the field is 13 MV/cm, lies above this rough value; films near 1 nm may withstand more.

Tunnelling. Take a single period between metal electrodes, with the negative electrode next to the ferroelectric, barriers of 2.0 and 2.8 eV and masses of 0.2 and 0.3 electron masses. A zero-temperature WKB estimate gives about 0.09 A/cm². The charge would leak away in about D/J_t = 2×10⁻⁶/0.09 ≈ 2×10⁻⁵ s, where J_t is the current density. This estimate leaves out two effects of opposite sign. Matching of the waves at the electrodes, for metal Fermi energies of 5–10 eV, raises the current three to four times. Conservation of in-plane momentum between the metal and the lighter barrier masses lowers it about four times. With both, the current is 0.07–0.08 A/cm² and the time about 3×10⁻⁵ s. With the negative electrode next to the dielectric instead, the current is about 0.2 A/cm² and the time 1×10⁻⁵ s. The fixed-D state then describes faster signals, not static storage.

Temperature. Averaging bu³ over Gaussian fluctuations of u replaces a by a + 3b⟨δu²⟩, with ⟨δu²⟩ = k_BT(H⁻¹)ᵤᵤ if each cell column fluctuates independently. At 300 K the ferroelectric term weakens from −0.029 to −0.022 cm²/µF and the total rises to 0.102 cm²/µF, about 7%. The full classical average over u and η in independent columns gives −0.023 and 0.100 cm²/µF. Independent columns, however, leave out the soft modes modulated in the plane, which the domain estimate shows to be close to instability. Such modes fluctuate strongly, so the column figures probably understate the shift; its size with these modes included is not calculated here. This applies if the inputs are low-temperature values; parameters fitted at room temperature already contain the shift.

The numerical output below lists the inputs and results.

Calculated quantities

```
inputs: Pr 20 uC/cm2, Landau Ec 1.2 MV/cm
inputs: eps_inf 4.5 (ferro), 3.0 (diel)
inputs: ionic susceptibility of dielectric 6.0
inputs: modulus 300 GPa, strain 0.3 %
inputs: cell area 0.25 nm2, sublayer 0.25 nm
inputs: charges 4 and 8 e
inputs: sublayer coupling 60 eV/nm2
layers: 8 ferro + 4 diel sublayers
operating D: 2.00 uC/cm2; step 0.320 uC/cm2
drop ferro: -59.961 mV
drop diel: 247.384 mV
drop total: 187.423 mV; dU/dQ 187.423 mV
1/C ferro: -0.029209 cm2/uF
1/C diel: 0.123691 cm2/uF
1/C sum: 0.094482 cm2/uF
1/C from energy: 0.094482 cm2/uF
1/C from fixed voltage: 0.094482 cm2/uF
C total: 10.584 uF/cm2; diel alone 8.085 uF/cm2
ferro profile (1e-3 cm2/uF): -2.664 -3.932 -4.002 -4.006 -4.006 -4.002 -3.932 -2.664
diel profile (1e-3 cm2/uF): 30.498 31.348 31.348 30.498
bulk sublayer ferro: -4.0064 e-3 cm2/uF
added-sublayer increment: -4.0064 e-3 cm2/uF
bulk sublayer diel: 31.3697 e-3 cm2/uF
no coupling, ferro: -0.032051 cm2/uF
no coupling, diel: 0.125479 cm2/uF
no coupling, total: 0.093428 cm2/uF
frozen ions, ferro: 0.501991 cm2/uF
frozen ions, diel: 0.376460 cm2/uF
cut moved 0.01 nm, ferro: -0.017915 cm2/uF
cut moved 0.01 nm, diel: 0.112397 cm2/uF
cut shift that cancels ferro 1/C: 0.0259 nm
drop noise 0.1 mV: best step 0.808 uC/cm2
rms error at half, best, double step (1e-3 cm2/uF): 0.175 0.107 0.251
total vanishes at 30.46 ferro sublayers, 7.61 nm
  30 sublayers, D=0: total 1.9113 e-3 cm2/uF
  31 sublayers, D=0: total -2.2439 e-3 cm2/uF
D uC/cm2 | 1/C ferro, diel, sum cm2/uF | diel field MV/cm
  0 | -0.03037, 0.12369, 0.09333 | 0.00
  4 | -0.02578, 0.12369, 0.09790 | 4.95
  6 | -0.02022, 0.12368, 0.10346 | 7.42
  8 | -0.01272, 0.12366, 0.11094 | 9.90
ferro 1/C changes sign at D 10.70 uC/cm2, diel field 13.2 MV/cm
diel field 2.47 MV/cm; rough breakdown 10 MV/cm
tunnel inputs: barriers 2.0, 2.8 eV; masses 0.2, 0.3 m_e
tunnel current 8.56e-02 A/cm2; leak time 2.34e-05 s
300 K estimate: ferro -0.022241, total 0.101513 cm2/uF
domain cost / soft-mode gain: 1.27 (in-plane eps 25)
domains expected above about 2.5 nm ferro thickness
```
